# Why d0 cations move off centre, and why a larger gap stops them: a numerical check

```python
"""Pseudo-Jahn-Teller instability of a centred ion.

Result under test: an even ground state and an odd excited state, separated
by 2*half_gap and coupled by F*Q, make the centred geometry unstable exactly
when F**2/K0 > half_gap.  K0 is the stiffness with the ground state frozen.

Microscopic model: a chain O-M-O with oxygen p-pi levels at -D and a metal
d-pi level at +D.  Displacing M by Q changes the two hoppings to
HOP + SLOPE*Q (near oxygen) and HOP - SLOPE*Q (far oxygen).  There are four
equal channels (two pi orbitals, two spins), each with two electrons for d0.
Energies are in eV and lengths in angstrom.
"""
import numpy as np
from scipy import constants as sc
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq, minimize_scalar

CHANNELS = 4
HOP, SLOPE, K0, D_REF = 1.0, 2.0, 12.5, 2.0
ION_MASS_U = 50.0


def curvature(f, h=0.01):
    """Second derivative at zero from a five-point finite difference."""
    return (-f(2*h) + 16*f(h) - 30*f(0.0) + 16*f(-h) - f(-2*h)) / (12*h*h)


def lowest_point(f):
    """Position of the minimum for Q >= 0 and its energy relative to Q = 0."""
    found = minimize_scalar(f, bounds=(0.0, 1.5), method="bounded",
                            options={"xatol": 1e-9})
    return found.x, found.fun - f(0.0)


def close(a, b, tol):
    return abs(a - b) <= tol * max(1.0, abs(b))


def two_state_sheet(q, half_gap, f, k_low, k_up):
    h = np.array([[k_low*q*q/2 - half_gap, f*q],
                  [f*q, k_up*q*q/2 + half_gap]])
    return np.linalg.eigvalsh(h)[0]


def chain(near, far, d):
    """One-electron matrix in the order far oxygen, metal, near oxygen."""
    return np.array([[-d, -far, 0.0], [-far, d, near], [0.0, near, -d]])


def energy(q, d, hop=HOP, slope=SLOPE, extra=0):
    """Total energy; extra = number of electrons in the antibonding level."""
    lev = np.linalg.eigvalsh(chain(hop + slope*q, hop - slope*q, d))
    return K0*q*q/2 + CHANNELS*(lev[0] + lev[1]) + extra*lev[2]


def vibronic(d, hop=HOP, slope=SLOPE):
    """F squared for all channels and the half-gap, from the orbitals."""
    lev, orb = np.linalg.eigh(chain(hop, hop, d))
    force = slope * np.array([[0, 1, 0], [1, 0, 1], [0, 1, 0]])
    element = orb[:, 1] @ force @ orb[:, 2]
    return CHANNELS * element**2, (lev[2] - lev[1]) / 2


def root(d, hop=HOP):
    return np.sqrt(d*d + 2*hop*hop)


# --- two-state model: local curvature, also for unequal stiffnesses
for half_gap, f, k_low, k_up in [(1.0, 3.0, 6.0, 6.0), (2.0, 3.0, 7.0, 3.0),
                                 (0.8, 1.5, 2.0, 5.0)]:
    numeric = curvature(
        lambda q: two_state_sheet(q, half_gap, f, k_low, k_up))
    assert close(numeric, k_low - f*f/half_gap, 1e-4)

# --- two-state model: the minimum leaves the centre only above threshold
f_above, f_below = np.sqrt(6.0*1.02), np.sqrt(6.0*0.98)
q_above, _ = lowest_point(lambda q: two_state_sheet(q, 1.0, f_above, 6., 6.))
q_below, _ = lowest_point(lambda q: two_state_sheet(q, 1.0, f_below, 6., 6.))
assert close(q_above, np.sqrt(f_above**2/36 - 1/f_above**2), 1e-5)
assert q_below < 1e-3
print("Two-state model, half-gap 1 eV, K0 6 eV/A^2")
print(f" F^2/K0 = 1.02 eV: minimum at Q = {q_above:.4f} A")
print(f" F^2/K0 = 0.98 eV: minimum at Q = {q_below:.4f} A")

# --- reference chain: orbital matrix elements against the numerical curvature
s0 = root(D_REF)
f2, half = vibronic(D_REF)
drive = f2 / half
curv_ref = curvature(lambda q: energy(q, D_REF))
assert close(curv_ref, K0 - drive, 1e-5)
print(f"Chain: t = {HOP} eV, s = {SLOPE} eV/A, K0 = {K0} eV/A^2, g = {CHANNELS}")
print(f" D = {D_REF} eV, S0 = {s0:.4f} eV")
print(f" full gap = {2*half:.4f} eV, half-gap = {half:.4f} eV")
print(f" F^2 = {f2:.3f} eV^2/A^2, F = {np.sqrt(f2):.3f} eV/A")
print(f" F^2/K0 = {f2/K0:.4f} eV")
print(f" F^2/half-gap = {drive:.3f} eV/A^2")
print(f" curvature at centre = {curv_ref:.3f} eV/A^2")

# --- all eight electrons at once: 3 pair states per channel, 81 in total
isometry = np.zeros((9, 3))
for col, (i, j) in enumerate([(0, 1), (0, 2), (1, 2)]):
    isometry[3*i + j, col] = np.sqrt(0.5)
    isometry[3*j + i, col] = -np.sqrt(0.5)


def all_electrons(h):
    one = np.eye(3)
    pair = isometry.T @ (np.kron(h, one) + np.kron(one, h)) @ isometry
    total = np.zeros((81, 81))
    for k in range(CHANNELS):
        left, right = np.eye(3**k), np.eye(3**(CHANNELS - 1 - k))
        total += np.kron(np.kron(left, pair), right)
    return total


force_one = SLOPE * np.array([[0., 1., 0.], [1., 0., 1.], [0., 1., 0.]])
states_e, states = np.linalg.eigh(all_electrons(chain(HOP, HOP, D_REF)))
coupling = states.T @ all_electrons(force_one) @ states[:, 0]
excitation = states_e - states_e[0]
weight = coupling[1:]**2
f2_many = weight.sum()
gap_many = (weight * excitation[1:]).sum() / f2_many
spread = np.sqrt((weight*(excitation[1:] - gap_many)**2).sum() / f2_many)
state_sum = 2 * (weight / excitation[1:]).sum()
many_curv = curvature(lambda q: np.linalg.eigvalsh(
    all_electrons(chain(HOP + SLOPE*q, HOP - SLOPE*q, D_REF)))[0])
assert abs(coupling[0]) < 1e-10          # parity: no linear force
assert spread < 1e-6                     # all coupling at one energy
assert close(f2_many, CHANNELS*SLOPE**2*(1 + D_REF/s0), 1e-9)
assert close(gap_many, D_REF + s0, 1e-9)
assert close(many_curv, -state_sum, 1e-5)
assert close(state_sum, 2*CHANNELS*SLOPE**2/s0, 1e-9)
print("Many-electron check, 81 states")
print(f" F^2 = {f2_many:.3f} eV^2/A^2, excitation = {gap_many:.4f} eV")
print(f" softening from state sum = {state_sum:.3f} eV/A^2")

# --- the displaced minimum
s_star = 2*CHANNELS*SLOPE**2/K0
q0, e0 = lowest_point(lambda q: energy(q, D_REF))
assert close(q0, np.sqrt((s_star**2 - s0**2)/(2*SLOPE**2)), 1e-5)
assert abs(e0 + CHANNELS*(s_star - s0)**2/(2*s_star)) < 1e-8
elastic = K0*q0*q0/2
print(f"Displaced minimum: S* = {s_star:.4f} eV, Q0 = {q0:.4f} A")
print(f" elastic cost = {1e3*elastic:.1f} meV")
print(f" electronic gain = {1e3*(elastic - e0):.1f} meV")
print(f" well depth = {-1e3*e0:.2f} meV")

# --- two-state sheet with the same F and half-gap: same threshold, other well
q_two, e_two = lowest_point(
    lambda q: two_state_sheet(q, half, np.sqrt(f2), K0, K0))
assert close(q_two, np.sqrt(f2/K0**2 - half**2/f2), 1e-5)
assert abs(e_two + (f2/K0 - half)**2/(2*f2/K0)) < 1e-8
print(f" two-state sheet instead: Q0 = {q_two:.4f} A,"
      f" depth = {-1e3*e_two:.2f} meV")


# --- bonds and charge at the centre and at the minimum
def density(q):
    _, orb = np.linalg.eigh(chain(HOP + SLOPE*q, HOP - SLOPE*q, D_REF))
    return CHANNELS * orb[:, :2] @ orb[:, :2].T


for name, q in [("centre", 0.0), ("minimum", q0)]:
    rho = density(q)
    near, far = HOP + SLOPE*q, HOP - SLOPE*q
    s_q = np.sqrt(D_REF**2 + near**2 + far**2)
    assert close(abs(rho[1, 2]), CHANNELS*near/(2*s_q), 1e-9)
    assert close(abs(rho[0, 1]), CHANNELS*far/(2*s_q), 1e-9)
    assert close(rho[1, 1], CHANNELS*(1 - D_REF/s_q)/2, 1e-9)
    print(f" {name}: hoppings {near:.3f}, {far:.3f} eV; bond orders "
          f"{abs(rho[1, 2]):.3f}, {abs(rho[0, 1]):.3f}; d pop. {rho[1, 1]:.3f}")
assert density(q0)[1, 1] > density(0.0)[1, 1]

# --- growing gap at fixed hopping
print("Gap scan: D, half-gap, F^2/K0 (eV); F^2 (eV^2/A^2);")
print("          curvature (eV/A^2); Q0 (A); depth (meV)")
last_drive = np.inf
for d in (1.9, 2.0, 2.1, 2.2, 2.5, 3.0):
    f2_d, half_d = vibronic(d)
    assert close(f2_d, CHANNELS*SLOPE**2*(1 + d/root(d)), 1e-9)
    assert close(half_d, (d + root(d))/2, 1e-9)
    curv = curvature(lambda q: energy(q, d))
    assert close(curv, K0 - 2*CHANNELS*SLOPE**2/root(d), 1e-5)
    q_d, e_d = lowest_point(lambda q: energy(q, d))
    assert (q_d > 1e-2) == (f2_d/K0 > half_d)
    assert SLOPE*q_d < HOP               # far hopping keeps its sign
    assert f2_d/half_d < last_drive
    last_drive = f2_d/half_d
    print(f" {d:.1f}  {half_d:.4f}  {f2_d/K0:.4f}  {f2_d:.3f}  {curv:+.3f}"
          f"  {q_d:.3f}  {abs(1e3*e_d):.2f}")
d_c = brentq(lambda d: curvature(lambda q: energy(q, d)), 1.0, 4.0)
assert close(d_c, np.sqrt(s_star**2 - 2*HOP**2), 1e-5)
print(f" threshold: D = {d_c:.4f} eV, full gap = {2*vibronic(d_c)[1]:.4f} eV")

# --- electrons in the antibonding d level switch channels off
print("Antibonding d-pi electrons n and curvature (eV/A^2)")
for n in (0, 1, 2, 4):
    curv = curvature(lambda q: energy(q, D_REF, extra=n))
    assert close(curv, K0 - (CHANNELS - n)*2*SLOPE**2/s0, 1e-5)
    print(f" n = {n}: {curv:+.3f}")

# --- exponential hopping: its second derivative belongs to the frozen stiffness
decay = SLOPE/HOP
k_rest = K0 + 2*CHANNELS*SLOPE**2/s0
bend = SLOPE**2/HOP
second = np.array([[0., -bend, 0.], [-bend, 0., bend], [0., bend, 0.]])


def curved_energy(q, d):
    lev = np.linalg.eigvalsh(
        chain(HOP*np.exp(decay*q), HOP*np.exp(-decay*q), d))
    return k_rest*q*q/2 + CHANNELS*(lev[0] + lev[1])


print(f"Exponential hopping, rest stiffness {k_rest:.3f} eV/A^2")
for d in (2.0, 3.0):
    _, orb = np.linalg.eigh(chain(HOP, HOP, d))
    frozen = k_rest + CHANNELS*np.trace(orb[:, :2].T @ second @ orb[:, :2])
    f2_d, half_d = vibronic(d)
    total = curvature(lambda q: curved_energy(q, d))
    assert close(frozen, k_rest - 2*CHANNELS*HOP*bend/root(d), 1e-9)
    assert close(total, frozen - f2_d/half_d, 1e-4)
    print(f" D = {d:.1f} eV: K0 = {frozen:.3f}, F^2/half-gap = "
          f"{f2_d/half_d:.3f}, sum {total:+.3f} eV/A^2")

# --- a gap widened by covalency (hopping and slope both up by a fifth)
hop_c, slope_c = 1.2*HOP, 1.2*SLOPE
f2_c, half_c = vibronic(D_REF, hop_c, slope_c)
curv_c = curvature(lambda q: energy(q, D_REF, hop_c, slope_c))
assert close(curv_c, K0 - f2_c/half_c, 1e-5)
assert half_c > half and curv_c < curv_ref
print(f"Stronger covalency: t = {hop_c:.1f} eV, s = {slope_c:.1f} eV/A")
print(f" full gap = {2*half_c:.4f} eV, curvature = {curv_c:+.3f} eV/A^2")


# --- zero-point motion in the static well
def ground_level(d, points):
    """Lowest vibrational level relative to the energy of the centred ion."""
    q = np.linspace(-1.0, 1.0, points)
    step = (q[1] - q[0]) * sc.angstrom
    kinetic = sc.hbar**2/(2*ION_MASS_U*sc.atomic_mass*step**2)/sc.e
    well = np.array([energy(x, d) for x in q]) - energy(0.0, d)
    return eigh_tridiagonal(well + 2*kinetic, -kinetic*np.ones(points - 1),
                            select="i", select_range=(0, 0))[0][0]


print(f"Lowest vibrational level from barrier top, mass {ION_MASS_U:.0f} u")
levels = {}
for d in (2.0, 2.1):
    levels[d] = ground_level(d, 801)
    assert abs(levels[d] - ground_level(d, 401)) < 2e-5   # grid error in eV
    print(f" D = {d:.1f} eV: {1e3*levels[d]:+.2f} meV")
assert levels[2.0] < 0 < levels[2.1]

print("finished without a failed check")
```

Printed output:

```
Two-state model, half-gap 1 eV, K0 6 eV/A^2
 F^2/K0 = 1.02 eV: minimum at Q = 0.0812 A
 F^2/K0 = 0.98 eV: minimum at Q = 0.0000 A
Chain: t = 1.0 eV, s = 2.0 eV/A, K0 = 12.5 eV/A^2, g = 4
 D = 2.0 eV, S0 = 2.4495 eV
 full gap = 4.4495 eV, half-gap = 2.2247 eV
 F^2 = 29.064 eV^2/A^2, F = 5.391 eV/A
 F^2/K0 = 2.3251 eV
 F^2/half-gap = 13.064 eV/A^2
 curvature at centre = -0.564 eV/A^2
Many-electron check, 81 states
 F^2 = 29.064 eV^2/A^2, excitation = 4.4495 eV
 softening from state sum = 13.064 eV/A^2
Displaced minimum: S* = 2.5600 eV, Q0 = 0.2631 A
 elastic cost = 432.5 meV
 electronic gain = 442.0 meV
 well depth = 9.54 meV
 two-state sheet instead: Q0 = 0.1254 A, depth = 2.17 meV
 centre: hoppings 1.000, 1.000 eV; bond orders 0.816, 0.816; d pop. 0.367
 minimum: hoppings 1.526, 0.474 eV; bond orders 1.192, 0.370; d pop. 0.438
Gap scan: D, half-gap, F^2/K0 (eV); F^2 (eV^2/A^2);
          curvature (eV/A^2); Q0 (A); depth (meV)
 1.9  2.1343  2.3068  28.835  -1.010  0.343  28.64
 2.0  2.2247  2.3251  29.064  -0.564  0.263  9.54
 2.1  2.3159  2.3417  29.271  -0.139  0.134  0.62
 2.2  2.4077  2.3567  29.459  +0.264  0.000  0.00
 2.5  2.6861  2.3941  29.926  +1.359  0.000  0.00
 3.0  3.1583  2.4378  30.473  +2.852  0.000  0.00
 threshold: D = 2.1339 eV, full gap = 4.6939 eV
Antibonding d-pi electrons n and curvature (eV/A^2)
 n = 0: -0.564
 n = 1: +2.702
 n = 2: +5.968
 n = 4: +12.500
Exponential hopping, rest stiffness 25.564 eV/A^2
 D = 2.0 eV: K0 = 12.500, F^2/half-gap = 13.064, sum -0.564 eV/A^2
 D = 3.0 eV: K0 = 15.916, F^2/half-gap = 9.648, sum +6.267 eV/A^2
Stronger covalency: t = 1.2 eV, s = 2.4 eV/A
 full gap = 4.6230 eV, curvature = -5.068 eV/A^2
Lowest vibrational level from barrier top, mass 50 u
 D = 2.0 eV: -5.31 meV
 D = 2.1 eV: +0.77 meV
finished without a failed check
```
